# Choosing surface cells for adsorption isotherms of a one-dimensional row: verification in Python

```python
"""Exact isotherm of a one-dimensional row of adsorption sites.

Result under test: for an infinite row with nearest-neighbour energy w,
    theta = (1 + sinh(u/2)/sqrt(sinh(u/2)**2 + 1/y))/2,   u = ln(z*y),
is smooth at every T > 0; for attraction its largest slope is sqrt(y)/4.
Symbols: theta coverage, z site fugacity (proportional to gas pressure),
y = exp(-w/kT), w < 0 attraction, r ratio of transfer-matrix eigenvalues.
Example: water at platinum step edges, with rough round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

k_B, h, eV = const.k, const.h, const.e
mTorr = const.torr * 1e-3


def transfer(z, y):
    return np.array([[1.0, np.sqrt(z)], [np.sqrt(z), z * y]])


def eigenvalues(z, y):
    root = np.sqrt((1 - z * y)**2 + 4 * z)
    return (1 + z * y + root) / 2, (1 + z * y - root) / 2


def theta_formula(u, y):
    s = np.sinh(u / 2)
    return 0.5 * (1 + s / np.sqrt(s * s + 1 / y))


def u_formula(theta, y):
    return 2 * np.arcsinh((2 * theta - 1)
                          / (2 * np.sqrt(y * theta * (1 - theta))))


def theta_numeric(u, y):
    """Coverage from the numerically computed dominant eigenvector."""
    vectors = np.linalg.eigh(transfer(np.exp(u) / y, y))[1]
    return vectors[1, -1]**2


def all_states(sites):
    return (np.arange(2**sites)[:, None] >> np.arange(sites)) & 1


def state_weights(n, z, y, y2=1.0, ring=True):
    """Boltzmann weights of all listed occupation patterns."""
    if ring:
        pairs = (n * np.roll(n, -1, axis=1)).sum(axis=1)
        second = (n * np.roll(n, -2, axis=1)).sum(axis=1)
    else:
        pairs = (n[:, 1:] * n[:, :-1]).sum(axis=1)
        second = np.zeros(len(n))
    return z**n.sum(axis=1) * y**pairs * y2**second


# Finite rings: exhaustive sums against the eigenvalue formulas.
n10 = all_states(10)
for z, y in [(0.2, 6.0), (0.7, 1.0), (2.5, 0.3), (0.05, 15.0)]:
    weight = state_weights(n10, z, y)
    big, small = eigenvalues(z, y)
    assert np.isclose(weight.sum(), big**10 + small**10, rtol=1e-11)
    r = small / big
    theta_inf = theta_formula(np.log(z * y), y)
    theta_ring = 0.5 + (theta_inf - 0.5) * (1 - r**10) / (1 + r**10)
    counted = (weight * n10.mean(axis=1)).sum() / weight.sum()
    assert np.isclose(counted, theta_ring, rtol=1e-10)

# Correlations and chain lengths by exhaustive counting (ring of 14 sites).
n14 = all_states(14)
y, u = 3.0, 0.3
z = np.exp(u) / y
prob = state_weights(n14, z, y)
prob = prob / prob.sum()
big, small = eigenvalues(z, y)
r, theta = small / big, theta_formula(u, y)
assert abs(prob @ n14[:, 0] - theta) < 1e-6
for d in (1, 2, 3):
    correlation = prob @ (n14[:, 0] * n14[:, d]) - theta**2
    assert abs(correlation - theta * (1 - theta) * r**d) < 2e-6
starts = (n14 * (1 - np.roll(n14, 1, axis=1))).sum(axis=1)
chain_counted = (prob @ n14.sum(axis=1)) / (prob @ starts)
assert np.isclose(chain_counted, big / (big - z * y), rtol=1e-5)
slope = (theta_numeric(u + 1e-4, y) - theta_numeric(u - 1e-4, y)) / 2e-4
assert np.isclose(slope, theta * (1 - theta) * (1 + r) / (1 - r), rtol=1e-6)

# Example inputs (rough round values).
T = 300.0
binding = 0.60 * eV
w = -0.10 * eV
spacing = 0.28e-9
q_ratio = 0.1                 # adsorbed / internal gas partition function
mass = 18 * const.atomic_mass
step_distance = 5e-9
dipole_normal = 0.5 * 1e-21 / const.c     # 0.5 debye
terrace_binding = 0.45 * eV
segment = 20
kT = k_B * T
y = np.exp(-w / kT)

# Slope, its maximum, inverse isotherm and cold limit, from eigenvectors.
for temp in (100.0, 200.0, 300.0, 600.0):
    yt = np.exp(-w / (k_B * temp))
    du = 1e-3 / np.sqrt(yt)

    def slope_at(u0):
        return (theta_numeric(u0 + du, yt)
                - theta_numeric(u0 - du, yt)) / (2 * du)
    assert np.isclose(slope_at(0.0), np.sqrt(yt) / 4, rtol=1e-5)
    grid_slopes = np.array([slope_at(x) for x in np.linspace(-3, 3, 121)])
    assert np.all(grid_slopes > 0)
    assert grid_slopes.max() <= np.sqrt(yt) / 4 * (1 + 1e-5)
for level in (0.1, 0.25, 0.75, 0.9):
    root = brentq(lambda x: theta_numeric(x, y) - level, -10, 10)
    assert np.isclose(root, u_formula(level, y), atol=1e-8)
y_cold = np.exp(-w / (k_B * 20.0))
assert theta_numeric(0.1, y_cold) > 1 - 1e-6
assert theta_numeric(-0.1, y_cold) < 1e-6

# Translational partition function from box levels.
wavelength = h / np.sqrt(2 * np.pi * mass * kT)
box = 5e-9
levels = np.arange(1, 5001)**2 * h**2 / (8 * mass * box**2)
assert np.isclose(np.exp(-levels / kT).sum() + 0.5, box / wavelength,
                  rtol=1e-9)

# Gas link: share a fixed number of molecules between gas and free sites.
sites, molecules, q_gas, site_factor = 200, 20000, 1e6, 40.0
m = np.arange(sites + 1)
log_weight = ((molecules - m) * np.log(q_gas) - gammaln(molecules - m + 1)
              + m * np.log(site_factor) + gammaln(sites + 1)
              - gammaln(m + 1) - gammaln(sites - m + 1))
share = np.exp(log_weight - log_weight.max())
bound = (share @ m) / share.sum()
z_gas = site_factor * (molecules - bound) / q_gas
assert np.isclose(bound / sites, z_gas / (1 + z_gas), rtol=1e-3)

p_scale = kT / wavelength**3
p_unit = p_scale / q_ratio * np.exp(-binding / kT)    # pressure where z = 1
p_half = p_unit / y

# Random-mixing (mean-field) approximation and its false jump.
b = -w / kT
m_jump = brentq(lambda x: x - np.tanh(b * x / 2), 0.1, 1.0)


def mixing_free_energy(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x) + b * x - b * x * x


lowest = minimize_scalar(mixing_free_energy, bounds=(1e-6, 0.3),
                         method="bounded", options={"xatol": 1e-10}).x
assert abs(lowest - (1 - m_jump) / 2) < 1e-6
T_false = -w / (2 * k_B)
x = np.linspace(0.01, 0.99, 9801)
for factor, monotonic in ((0.98, False), (1.02, True)):
    log_z = np.log(x / (1 - x)) + 2 * w * x / (k_B * T_false * factor)
    assert bool(np.all(np.diff(log_z) > 0)) == monotonic


# Neglected effects: open segments and second neighbours.
def log_sum_open(log_z, length, y):
    z = np.exp(log_z)
    end = np.array([1.0, np.sqrt(z)])
    power = np.linalg.matrix_power(transfer(z, y), length - 1)
    return np.log(end @ power @ end)


def matrix_second(z, y, y2):
    matrix = np.zeros((4, 4))
    for a in (0, 1):
        for c in (0, 1):
            for d in (0, 1):
                matrix[2*a + c, 2*c + d] = z**d * y**(c*d) * y2**(a*d)
    return matrix


def log_top_second(log_z, y, y2):
    matrix = matrix_second(np.exp(log_z), y, y2)
    return np.log(np.linalg.eigvals(matrix).real.max())


weight = state_weights(n10, 0.2, 6.0, ring=False)
assert np.isclose(np.log(weight.sum()), log_sum_open(np.log(0.2), 10, 6.0))
weight = state_weights(n10, 0.2, 6.0, y2=0.7)
trace = np.trace(np.linalg.matrix_power(matrix_second(0.2, 6.0, 0.7), 10))
assert np.isclose(weight.sum(), trace, rtol=1e-11)


def width_and_half(log_sum, sites_counted):
    """Pressure ratio p90/p10 and half-coverage pressure."""
    def coverage(log_z):
        step = 1e-4
        return ((log_sum(log_z + step) - log_sum(log_z - step))
                / (2 * step * sites_counted))
    low, half, high = [brentq(lambda s: coverage(s) - level, -15, 8)
                       for level in (0.1, 0.5, 0.9)]
    return np.exp(high - low), p_unit * np.exp(half)


def width_formula(y):
    return np.exp(4 * np.arcsinh(4 / (3 * np.sqrt(y))))


check_width, check_half = width_and_half(
    lambda s: log_top_second(s, y, 1.0), 1)
assert np.isclose(check_width, width_formula(y), rtol=1e-5)
assert np.isclose(check_half, p_half, rtol=1e-5)
open_width, open_half = width_and_half(
    lambda s: log_sum_open(s, segment, y), segment)

# Upright dipoles on a metal: images at most double the repulsion.
charges = [(1.0, 0.0105), (-1.0, 0.0095)]      # charge, height; distance 1
images = [(-q, -height) for q, height in charges]
energy = sum(q1 * q2 / np.hypot(1.0, h1 - h2)
             for q1, h1 in charges for q2, h2 in charges + images)
assert np.isclose(energy / 0.001**2, 2.0, rtol=5e-3)
coupling = 2 * dipole_normal**2 / (4 * np.pi * const.epsilon_0)
tail = coupling * np.sum(1 / (np.arange(2, 5001) * spacing)**3)
along = np.arange(-5000, 5001) * spacing
row_coupling = coupling * np.sum((step_distance**2 + along**2)**-1.5)
tail_width, tail_half = width_and_half(
    lambda s: log_top_second(s, y, np.exp(-tail / kT)), 1)
trial = -0.020 * eV
trial_width, trial_half = width_and_half(
    lambda s: log_top_second(s, y, np.exp(-trial / kT)), 1)

# Terrace with three neighbours: half filling at z*y**1.5 = 1 (cube graph).
n8 = all_states(8)
edges = [(i, i ^ bit) for i in range(8) for bit in (1, 2, 4) if i < i ^ bit]
pairs = sum(n8[:, i] * n8[:, j] for i, j in edges)
weight = (5.0**-1.5)**n8.sum(axis=1) * 5.0**pairs
assert np.isclose((weight @ n8.mean(axis=1)) / weight.sum(), 0.5)
p_90 = p_half * np.exp(u_formula(0.9, y))
z_terrace = p_90 / p_unit * np.exp((terrace_binding - binding) / kT)

# Rates: impingement by quadrature; detailed balance by a master equation.
speed = np.sqrt(kT / mass)
mean_positive = quad(lambda v: v * np.exp(-v * v / 2)
                     / np.sqrt(2 * np.pi), 0, np.inf)[0] * speed
flux_unit = p_unit / np.sqrt(2 * np.pi * mass * kT)
assert np.isclose(flux_unit, p_unit / kT * mean_positive, rtol=1e-8)
n6 = all_states(6)
z_test, y_test = 0.3, 4.0
rates = np.zeros((64, 64))
for state in range(64):
    for site in range(6):
        target = state ^ (1 << site)
        neighbours = n6[state, site - 1] + n6[state, (site + 1) % 6]
        rate = 1.0
        if n6[state, site]:
            rate = 1 / (z_test * y_test**neighbours)
        rates[target, state] += rate
        rates[state, state] -= rate
rates[-1] = 1.0
stationary = np.linalg.solve(rates, np.eye(64)[-1])
expected = state_weights(n6, z_test, y_test)
assert np.allclose(stationary, expected / expected.sum(), atol=1e-10)
rate_isolated = flux_unit * spacing**2
residence = y**2 / rate_isolated

big, small = eigenvalues(1 / y, y)
corr_length = -1 / np.log(small / big)
print(f"temperature: {T:.0f} K; kT: {kT/eV*1e3:.2f} meV")
print(f"binding energy: {binding/eV:.2f} eV")
print(f"neighbour energy w: {w/eV:.2f} eV")
print(f"site spacing: {spacing*1e9:.2f} nm")
print(f"molecular mass: {mass/const.atomic_mass:.0f} u")
print(f"partition-function ratio: {q_ratio:.1f}")
print(f"thermal wavelength: {wavelength*1e9:.5f} nm")
print(f"kT/wavelength^3: {p_scale/mTorr:.3e} mTorr")
print(f"binding/kT: {binding/kT:.3f}; |w|/kT: {b:.3f}")
print(f"y: {y:.2f}; sqrt(y): {np.sqrt(y):.3f}")
print(f"pressure at z=1: {p_unit/mTorr:.1f} mTorr")
print(f"half-coverage pressure: {p_half/mTorr:.2f} mTorr")
print(f"half-coverage pressure converted: {p_half:.2f} Pa")
for level in (0.1, 0.25, 0.5, 0.75, 0.9):
    pressure = p_half * np.exp(u_formula(level, y))
    print(f"coverage {level:.2f}: pressure {pressure/mTorr:.2f} mTorr")
print(f"p90/p10 exact: {width_formula(y):.3f}")
print(f"p90/p10 without interaction: {width_formula(1.0):.1f}")
print(f"maximum slope d theta/d ln p: {np.sqrt(y)/4:.3f}")
print(f"eigenvalues at half coverage: {big:.4f}, {small:.4f}")
print(f"eigenvalue ratio r: {small/big:.4f}")
print(f"correlation length: {corr_length:.2f} sites")
print(f"correlation length: {corr_length*spacing*1e9:.2f} nm")
print(f"mean chain at half coverage: {big/(big-1):.2f} sites")
print(f"mean-field false jump: {(1-m_jump)/2:.4f} to {(1+m_jump)/2:.4f}")
print(f"mean-field false critical temperature: {T_false:.0f} K")
for temp in (100, 200, 300, 400, 600):
    yt = np.exp(-w / (k_B * temp))
    print(f"{temp} K: max slope {np.sqrt(yt)/4:.3f}, "
          f"p90/p10 {width_formula(yt):.3f}")
print("Neglected effects at the example temperature")
print(f"open row of {segment} sites: p90/p10 {open_width:.3f}")
print(f"open row: half-coverage pressure {open_half/mTorr:.2f} mTorr")
print(f"normal dipole: {dipole_normal*const.c/1e-21:.1f} debye")
print(f"dipole tail as second-neighbour energy: {tail/eV*1e3:.2f} meV")
print(f"with tail: p90/p10 {tail_width:.3f}, "
      f"half at {tail_half/mTorr:.2f} mTorr")
print(f"trial second-neighbour energy: {trial/eV*1e3:.0f} meV")
print(f"with trial: p90/p10 {trial_width:.3f}, "
      f"half at {trial_half/mTorr:.2f} mTorr")
print(f"step separation: {step_distance*1e9:.0f} nm")
print(f"coupling to one full neighbour step: {row_coupling/eV*1e3:.3f} meV")
print(f"largest shift of ln p by two steps: {2*row_coupling/kT:.4f}")
print(f"terrace binding: {terrace_binding/eV:.2f} eV")
print(f"terrace fugacity at p90: {z_terrace:.2e}")
print(f"terrace z*y^1.5 (condenses at 1): {z_terrace*y**1.5:.4f}")
for other in (-0.07, -0.13):
    yo = np.exp(-other * eV / kT)
    print(f"w = {other:.2f} eV: p90/p10 {width_formula(yo):.3f}, "
          f"half at {p_unit/yo/mTorr:.2f} mTorr")
print(f"desorption rate, isolated molecule: {rate_isolated:.2e} 1/s")
print(f"residence time inside a chain: {residence*1e3:.2f} ms")
print("every check passed")
```

Output:

```
temperature: 300 K; kT: 25.85 meV
binding energy: 0.60 eV
neighbour energy w: -0.10 eV
site spacing: 0.28 nm
molecular mass: 18 u
partition-function ratio: 0.1
thermal wavelength: 0.02376 nm
kT/wavelength^3: 2.317e+12 mTorr
binding/kT: 23.209; |w|/kT: 3.868
y: 47.85; sqrt(y): 6.918
pressure at z=1: 1929.0 mTorr
half-coverage pressure: 40.31 mTorr
half-coverage pressure converted: 5.37 Pa
coverage 0.10: pressure 27.48 mTorr
coverage 0.25: pressure 34.12 mTorr
coverage 0.50: pressure 40.31 mTorr
coverage 0.75: pressure 47.62 mTorr
coverage 0.90: pressure 59.13 mTorr
p90/p10 exact: 2.152
p90/p10 without interaction: 81.0
maximum slope d theta/d ln p: 1.729
eigenvalues at half coverage: 1.1446, 0.8554
eigenvalue ratio r: 0.7474
correlation length: 3.43 sites
correlation length: 0.96 nm
mean chain at half coverage: 7.92 sites
mean-field false jump: 0.0247 to 0.9753
mean-field false critical temperature: 580 K
100 K: max slope 82.762, p90/p10 1.016
200 K: max slope 4.549, p90/p10 1.340
300 K: max slope 1.729, p90/p10 2.152
400 K: max slope 1.066, p90/p10 3.424
600 K: max slope 0.658, p90/p10 7.026
Neglected effects at the example temperature
open row of 20 sites: p90/p10 3.111
open row: half-coverage pressure 45.28 mTorr
normal dipole: 0.5 debye
dipole tail as second-neighbour energy: 2.87 meV
with tail: p90/p10 2.334, half at 45.05 mTorr
trial second-neighbour energy: -20 meV
with trial: p90/p10 1.442, half at 18.60 mTorr
step separation: 5 nm
coupling to one full neighbour step: 0.089 meV
largest shift of ln p by two steps: 0.0069
terrace binding: 0.45 eV
terrace fugacity at p90: 9.26e-05
terrace z*y^1.5 (condenses at 1): 0.0307
w = -0.07 eV: p90/p10 3.863, half at 128.64 mTorr
w = -0.13 eV: p90/p10 1.538, half at 12.63 mTorr
desorption rate, isolated molecule: 7.23e+05 1/s
residence time inside a chain: 3.17 ms
every check passed
```
